# Lattice matching does not by itself give a single-domain polar film: a program that tests the result

```python
"""Result under test: a zincblende film on a diamond-type (001) crystal has two
sublattice variants that lattice matching cannot tell apart. Across a step of n
atomic layers (height n*a/4) their signs obey
    sign_L * sign_R = c_L * c_R * (-1)**n,
c = +1 or -1 for a first film layer of group V or group III. A product of -1 is
an antiphase boundary (APB), which contains III-III and V-V bonds.
Lattice coordinates are integers in units a/4. Sublattice A: even coordinates,
sum divisible by 4. Sublattice B: A + (1,1,1).
Tight-binding model: four sp3 hybrids per atom, energies +V3 (III) and -V3 (V),
coupling -V2 along a bond and -V1 between hybrids of one atom.
"""
import itertools
import numpy as np
from scipy import constants as const

BOND = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e10   # eV angstrom
KB = const.k / const.e                                     # eV/K

# ---------- inputs: rough typical values and round model parameters ----------
a_sub, a_film = 5.43, 5.45        # angstrom, rough Si and GaP
c12_over_c11 = 0.44               # rough, GaP
expansion_difference = 1.5e-6     # 1/K, rough
T_growth, T_room = 850.0, 300.0   # K
V2, V3, V1, U = 4.0, 2.0, 1.5, 8.0   # eV
miscut_small, miscut_large = 0.1, 4.0   # degrees
p_odd = 0.05                      # fraction of single steps among double steps
spring, length_error = 8.0, 0.15  # eV/angstrom^2 and angstrom, rough

# ---------- symmetry operations, found by exhaustive search ----------
fcc = [(0, 0, 0), (0, 2, 2), (2, 0, 2), (2, 2, 0)]
set_A = set(fcc)
set_B = {tuple((np.array(r) + 1) % 4) for r in fcc}
points_A, points_B = np.array(sorted(set_A)), np.array(sorted(set_B))
count_diamond = count_zincblende = 0
translation_heights, exchange_heights = set(), set()
for perm in itertools.permutations(range(3)):
    for signs in itertools.product((1, -1), repeat=3):
        R = np.zeros((3, 3), int)
        R[range(3), perm] = signs
        keeps_diamond = keeps_species = False
        for t in itertools.product(range(4), repeat=3):
            image_A = set(map(tuple, (points_A @ R.T + t) % 4))
            if image_A != set_A and image_A != set_B:
                continue
            image_B = set(map(tuple, (points_B @ R.T + t) % 4))
            same = image_A == set_A and image_B == set_B
            swapped = image_A == set_B and image_B == set_A
            keeps_diamond |= same or swapped
            keeps_species |= same
            if np.array_equal(R, np.eye(3, dtype=int)) and (same or swapped):
                translation_heights.add(t[2])
            if np.array_equal(R, [[0, -1, 0], [1, 0, 0], [0, 0, 1]]) and swapped:
                exchange_heights.add(t[2])
        count_diamond += keeps_diamond
        count_zincblende += keeps_species
assert (count_diamond, count_zincblende) == (48, 24)
assert translation_heights == {0, 2}      # heights modulo 4 layers
assert exchange_heights == {1, 3}


# ---------- film grown layer by layer on two terraces ----------
def wrong_bonds_at_step(n, c_left, c_right):
    """III-III and V-V bonds in 8 surface cells of a (110) boundary."""
    def species(r):                       # +1 group V, -1 group III
        start, first = (0, c_left) if r[0] + r[1] < 0 else (n, c_right)
        kind = first
        for _ in range(r[2] - start):
            kind = -kind
        return kind
    counts = {-1: 0, 1: 0}
    for x, y in itertools.product(range(-16, 17, 2), repeat=2):
        if not (-6 <= x + y <= 6 and 0 <= x - y < 16):
            continue
        for z in range(n + 1, n + 9):
            if z % 2 or (x + y + z) % 4:
                continue
            here = species((x, y, z))
            for d in BOND:
                if species((x + d[0], y + d[1], z + d[2])) == here:
                    counts[here] += 1
    return counts[-1], counts[1]


step_counts = {}
for n, cl, cr in itertools.product((1, 2, 3, 4), (1, -1), (1, -1)):
    found = wrong_bonds_at_step(n, cl, cr)
    step_counts[n, cl, cr] = found
    assert found == ((8, 8) if cl * cr * (-1) ** n == -1 else (0, 0))


# ---------- wrong bonds for different boundary planes ----------
def plane_counts(normal):
    """All (III-III, V-V) counts per A atom of one plane, and the mean excess."""
    normal = np.array(normal)
    lattice = [r for r in itertools.product(range(-8, 9, 2), repeat=3)
               if sum(r) % 4 == 0]
    planes_A = np.unique(np.array(lattice) @ normal)
    reach = BOND @ normal
    planes = np.unique(np.concatenate([planes_A, planes_A + reach[0]]))
    planes = planes[(planes >= 0) & (planes <= 4)]
    edges = np.unique(np.concatenate([[0], planes, [4]]))
    result, mean = set(), 0.0
    for low, high in zip(edges[:-1], edges[1:]):
        cut = 0.5 * (low + high)
        up = sum(int(np.sum((planes_A < cut) & (cut < planes_A + s))) for s in reach)
        down = sum(int(np.sum((planes_A > cut) & (cut > planes_A + s))) for s in reach)
        result.add((up, down))
        mean += (up - down) * (high - low) / 4
    return sorted(result), mean


plane_table = {}
for hkl in [(1, 1, 0), (1, 1, 2), (0, 0, 1), (1, 1, 1), (1, 1, 3)]:
    plane_table[hkl], mean_excess = plane_counts(hkl)
    assert abs(mean_excess) < 1e-12
    balanced = all(i == j for i, j in plane_table[hkl])
    assert balanced == (sum(hkl) % 2 == 0)


# ---------- tight-binding model ----------
def k_mesh(n1, n2, n3, shift=0.0):
    return np.array([((i + shift) / n1, (j + shift) / n2, (k + shift) / n3)
                     for i in range(n1) for j in range(n2) for k in range(n3)])


def hamiltonian(T, A, B, energies, v1_atoms, v2_bonds, mesh):
    inverse = np.linalg.inv(T)
    k = 2 * np.pi * mesh @ inverse.T
    n_A, size = len(A), 4 * (len(A) + len(B))
    onsite = (np.kron(np.diag(energies), np.eye(4))
              - np.kron(np.diag(v1_atoms), np.ones((4, 4)) - np.eye(4)))
    H = np.zeros((len(k), size, size), complex) + onsite
    for ia, ra in enumerate(A):
        for i, d in enumerate(BOND):
            frac = (ra + d - B) @ inverse
            match = np.where(np.all(np.abs(frac - np.rint(frac)) < 1e-9, axis=1))[0]
            assert len(match) == 1
            row, col = 4 * ia + i, 4 * (n_A + match[0]) + i
            hop = -v2_bonds[i] * np.exp(1j * k @ d)
            H[:, row, col] += hop
            H[:, col, row] += hop.conj()
    return H


def fill(H):
    """Four electrons per atom on average: the lower half of the bands."""
    e, v = np.linalg.eigh(H)
    half = H.shape[1] // 2
    weight = 2 * np.mean(np.sum(np.abs(v[:, :, :half]) ** 2, axis=2), axis=0)
    energy = 2 * np.mean(np.sum(e[:, :half], axis=1))
    return energy, weight.reshape(-1, 4).sum(1), e[:, half - 1].max(), e[:, half].min()


# strain energy of the two variants under a general homogeneous strain
T_fcc = np.array([[0, 2, 2], [2, 0, 2], [2, 2, 0]], float)


def variant_energy(sign, strain):
    stretched = np.linalg.norm(BOND @ (np.eye(3) + strain), axis=1)
    couplings = V2 * 3 / stretched ** 2
    H = hamiltonian(T_fcc, np.array([[0, 0, 0]]), np.array([[1, 1, 1]]),
                    [sign * V3, -sign * V3], [1.5 - 0.2 * sign, 1.5 + 0.2 * sign],
                    couplings, k_mesh(6, 6, 6, 0.5))
    return fill(H)[0]


strain = np.array([[0.010, 0.008, -0.003], [0.008, 0.012, 0.005],
                   [-0.003, 0.005, -0.006]])
E_plus, E_minus = variant_energy(1, strain), variant_energy(-1, strain)
E_free = variant_energy(1, 0 * strain)
assert abs(E_plus - E_minus) < 1e-9
assert abs(E_plus - E_free) > 1e-3


# supercell of (110) layers; with_apb reverses the sublattices in half of it
def supercell(layers, with_apb, v1, nk):
    T = np.array([[2, -2, 0], [0, 0, 4], [layers, layers, 0]], float)
    A = np.array([(m, m, 0) if m % 2 == 0 else (m + 1, m - 1, 2)
                  for m in range(layers)])
    B = A + BOND[1]
    sA = np.ones(layers)
    if with_apb:
        sA[layers // 2:] = -1
    s = np.concatenate([sA, -sA])
    H = hamiltonian(T, A, B, V3 * s, v1 * np.ones(2 * layers), [V2] * 4,
                    k_mesh(nk, nk, 1))
    return T, np.vstack([A, B]), s, H


def apb_pair(layers, v1, nk):
    bulk = fill(supercell(layers, False, v1, nk)[3])
    apb = fill(supercell(layers, True, v1, nk)[3])
    return (apb[0] - bulk[0]) / 2, bulk, apb


pair_formula = 4 * (np.hypot(V2, V3) - V2)
pair_limit = apb_pair(8, 0.0, 4)[0]
assert abs(pair_limit - pair_formula) < 1e-9
pair_v1, bulk_v1, apb_v1 = apb_pair(8, V1, 4)
pair_large = apb_pair(12, V1, 6)[0]
assert pair_v1 > 0 and abs(pair_v1 - pair_large) < 0.1
assert apb_v1[3] > apb_v1[2]              # the APB cell keeps a gap
assert apb_v1[2] > bulk_v1[2]             # filled states rise into the bulk gap


# self-consistent charges: Gaussian atomic charges with on-site repulsion U
def self_consistent(with_apb):
    T, positions, s, H0 = supercell(8, with_apb, V1, 4)
    T, positions = T * a_sub / 4, positions * a_sub / 4
    width = COULOMB / (np.sqrt(np.pi) * U)
    index = np.array([g for g in itertools.product(range(-5, 6), range(-6, 7),
                                                   range(-14, 15)) if any(g)])
    G = 2 * np.pi * index @ np.linalg.inv(T).T
    G2 = np.sum(G ** 2, axis=1)
    kernel = 4 * np.pi * COULOMB / abs(np.linalg.det(T)) * np.exp(-G2 * width ** 2) / G2
    phase = np.exp(1j * positions @ G.T)
    gamma = ((phase * kernel) @ phase.conj().T).real
    valence = 4 - s
    q = valence - fill(H0)[1]
    for _ in range(90):
        shift = -gamma @ q
        band, pop, top, bottom = fill(H0 + np.kron(np.diag(shift), np.eye(4)))
        q_new = valence - pop
        residual = np.abs(q_new - q).max()
        energy = band - pop @ shift + 0.5 * q_new @ gamma @ q_new
        if residual < 1e-5:
            break
        q = q + 0.2 * (q_new - q)
    assert residual < 1e-4 and bottom > top
    return energy, q_new, top, bottom


scf_bulk, scf_apb = self_consistent(False), self_consistent(True)
pair_scf = (scf_apb[0] - scf_bulk[0]) / 2
assert pair_scf > 0

# ---------- staircase of a miscut surface ----------
layer = a_sub / 4


def terrace(n, angle):
    return n * layer / np.tan(np.radians(angle))


spacing_formula = (2 - p_odd) * layer / (p_odd * np.tan(np.radians(miscut_large)))
rng = np.random.default_rng(7)
heights = np.where(rng.random(400000) < p_odd, 1, 2)
level = np.cumsum(heights)
sign = 1 - 2 * (level % 2)
walls = np.count_nonzero(sign[1:] != sign[:-1])
spacing_sample = level[-1] * layer / np.tan(np.radians(miscut_large)) / walls
m_steps = 10
corr_sample = np.mean(sign[m_steps:] * sign[:-m_steps])
corr_formula = (1 - 2 * p_odd) ** m_steps
assert abs(spacing_sample / spacing_formula - 1) < 0.05   # sampling noise
assert abs(corr_sample - corr_formula) < 0.03             # sampling noise

# ---------- sizes of neglected effects ----------
area = a_sub ** 2 / np.sqrt(2)
misfit = (a_film - a_sub) / a_sub
in_plane = a_sub / a_film - 1
a_normal = a_film * (1 - 2 * c12_over_c11 * in_plane)
height_error = (a_normal - a_sub) / 4
thermal_misfit = expansion_difference * (T_growth - T_room)
relaxation = 2 * 0.5 * spring * length_error ** 2
preference = KB * T_growth * np.log(99)
sheet_111 = 0.5 / (np.sqrt(3) / 4 * a_sub ** 2) * 1e16
to_SI = const.e * 1e20

# ---------- output ----------
print(f"Lattice constants, substrate and film: {a_sub:.2f}, {a_film:.2f} angstrom")
print(f"Misfit: {100 * misfit:.2f} percent")
print(f"Point operations, diamond and zincblende: {count_diamond}, {count_zincblende}")
print(f"Number of film variants: {count_diamond // count_zincblende}")
print(f"Translation heights modulo 4 layers: {sorted(translation_heights)}")
print(f"Screw heights exchanging A and B: {sorted(exchange_heights)}")
print(f"Strained variants, energy difference: {abs(E_plus - E_minus):.1e} eV per cell")
print(f"Band-energy change by that strain: {E_plus - E_free:.4f} eV per cell")
print("Wrong bonds (III-III, V-V) in 8 boundary cells, group V first on both:")
for n in (1, 2, 3, 4):
    print(f"  step of {n} layers, height {n * layer:.3f} angstrom: {step_counts[n, 1, 1]}")
print(f"  1 layer, V first left and III first right: {step_counts[1, 1, -1]}")
print(f"  2 layers, V first left and III first right: {step_counts[2, 1, -1]}")
print("Possible (III-III, V-V) counts per plane cell:")
for hkl, counts in plane_table.items():
    print(f"  plane {hkl}: {counts}")
print(f"Sheet charge, (111) APB with one wrong bond: {sheet_111:.2e} e/cm2")
print(f"Model V2, V3, V1, U: {V2:.1f}, {V3:.1f}, {V1:.1f}, {U:.1f} eV")
print(f"Wrong-bond pair, bond-orbital formula: {pair_formula:.4f} eV")
print(f"Wrong-bond pair, supercell with V1 = 0: {pair_limit:.4f} eV")
print(f"Wrong-bond pair with V1, 8 layers: {pair_v1:.4f} eV")
print(f"Wrong-bond pair with V1, 12 layers: {pair_large:.4f} eV")
print(f"Wrong-bond pair with V1 and charges: {pair_scf:.4f} eV")
print(f"Area per pair on (110): {area:.2f} angstrom^2")
print(f"APB energy, bond-orbital: {pair_formula / area:.4f} eV/angstrom^2")
print(f"APB energy with V1: {pair_v1 / area:.4f} eV/angstrom^2")
print(f"APB energy with V1 and charges: {pair_scf / area:.4f} eV/angstrom^2")
print(f"  the same in SI: {pair_scf / area * to_SI:.2f} J/m2")
print(f"Gap with V1, bulk and APB cell: {bulk_v1[3] - bulk_v1[2]:.2f}, {apb_v1[3] - apb_v1[2]:.2f} eV")
print(f"Rise of highest filled level at APB, V1 only: {apb_v1[2] - bulk_v1[2]:.2f} eV")
print(f"Gap with charges, bulk and APB cell: {scf_bulk[3] - scf_bulk[2]:.2f}, {scf_apb[3] - scf_apb[2]:.2f} eV")
print(f"Charge of III atom in bulk: {scf_bulk[1][0]:.3f} e")
print(f"Charge of III atom next to APB: {scf_apb[1][3]:.3f} e")
print(f"Terrace, miscut {miscut_small} deg, single steps: {terrace(1, miscut_small) / 10:.1f} nm")
print(f"Terrace, miscut {miscut_large} deg, single steps: {terrace(1, miscut_large) / 10:.2f} nm")
print(f"Terrace, miscut {miscut_large} deg, double steps: {terrace(2, miscut_large) / 10:.2f} nm")
print(f"Fraction of single steps left: {p_odd:.2f}")
print(f"APB spacing, formula and sample: {spacing_formula / 10:.1f}, {spacing_sample / 10:.1f} nm")
print(f"Sign correlation over {m_steps} steps, formula and sample: {corr_formula:.3f}, {corr_sample:.3f}")
print(f"Neglected height mismatch at single step: {height_error:.4f} angstrom")
print(f"Neglected thermal misfit, {T_growth:.0f} K to {T_room:.0f} K: {100 * thermal_misfit:.3f} percent")
print(f"Neglected bond relaxation, rough size: {relaxation:.2f} eV per pair")
print(f"Preference per nucleus for 1 percent errors: {preference:.2f} eV")
print("finished without a failed check")
```

Printed output:

```
Lattice constants, substrate and film: 5.43, 5.45 angstrom
Misfit: 0.37 percent
Point operations, diamond and zincblende: 48, 24
Number of film variants: 2
Translation heights modulo 4 layers: [0, 2]
Screw heights exchanging A and B: [1, 3]
Strained variants, energy difference: 7.1e-15 eV per cell
Band-energy change by that strain: 0.2874 eV per cell
Wrong bonds (III-III, V-V) in 8 boundary cells, group V first on both:
  step of 1 layers, height 1.357 angstrom: (8, 8)
  step of 2 layers, height 2.715 angstrom: (0, 0)
  step of 3 layers, height 4.072 angstrom: (8, 8)
  step of 4 layers, height 5.430 angstrom: (0, 0)
  1 layer, V first left and III first right: (0, 0)
  2 layers, V first left and III first right: (8, 8)
Possible (III-III, V-V) counts per plane cell:
  plane (1, 1, 0): [(1, 1)]
  plane (1, 1, 2): [(2, 2)]
  plane (0, 0, 1): [(0, 2), (2, 0)]
  plane (1, 1, 1): [(0, 3), (1, 0)]
  plane (1, 1, 3): [(1, 2), (3, 0)]
Sheet charge, (111) APB with one wrong bond: 3.92e+14 e/cm2
Model V2, V3, V1, U: 4.0, 2.0, 1.5, 8.0 eV
Wrong-bond pair, bond-orbital formula: 1.8885 eV
Wrong-bond pair, supercell with V1 = 0: 1.8885 eV
Wrong-bond pair with V1, 8 layers: 0.9494 eV
Wrong-bond pair with V1, 12 layers: 0.9489 eV
Wrong-bond pair with V1 and charges: 0.9504 eV
Area per pair on (110): 20.85 angstrom^2
APB energy, bond-orbital: 0.0906 eV/angstrom^2
APB energy with V1: 0.0455 eV/angstrom^2
APB energy with V1 and charges: 0.0456 eV/angstrom^2
  the same in SI: 0.73 J/m2
Gap with V1, bulk and APB cell: 2.94, 1.51 eV
Rise of highest filled level at APB, V1 only: 1.38 eV
Gap with charges, bulk and APB cell: 2.88, 1.52 eV
Charge of III atom in bulk: 0.423 e
Charge of III atom next to APB: 0.186 e
Terrace, miscut 0.1 deg, single steps: 77.8 nm
Terrace, miscut 4.0 deg, single steps: 1.94 nm
Terrace, miscut 4.0 deg, double steps: 3.88 nm
Fraction of single steps left: 0.05
APB spacing, formula and sample: 75.7, 76.4 nm
Sign correlation over 10 steps, formula and sample: 0.349, 0.354
Neglected height mismatch at single step: 0.0094 angstrom
Neglected thermal misfit, 850 K to 300 K: 0.083 percent
Neglected bond relaxation, rough size: 0.18 eV per pair
Preference per nucleus for 1 percent errors: 0.34 eV
finished without a failed check
```
